**Force correction of the Harris-Foulkes energy, tested on silicon**

The program tests $F_{\rm HF}=F_{\rm bare}-\iint(n_{\rm out}-n_{\rm in})\,K\,\partial n_{\rm in}/\partial u$. Here $n_{\rm in}$ and $n_{\rm out}$ are the input and output densities, $K$ is the Hartree-exchange-correlation kernel, $u$ is an atomic displacement and $F_{\rm bare}$ is the Hellmann-Feynman force with its ion-ion part. It treats a two-atom silicon cell with plane waves, GTH pseudopotentials and LDA. It asserts that the formula agrees with four-point energy differences to $10^{-6}$ hartree/bohr for a density that follows the atom, for the same density held fixed, and for an unfinished iterate. It also asserts that the converged force matches differences of converged energies, and that the leading-order laws for the force and energy errors hold near self-consistency with remainders of the expected order. After one diagonalization the output shows a bare force of −0.3669 eV/Å, a corrected force of −0.3355 eV/Å and a converged force of −0.3426 eV/Å. Refining the wavevector mesh changes the converged force by 68 meV/Å, more than the self-consistency error of the first iteration.

## Numerical check

```python
"""
Result under test: the force belonging to the Harris-Foulkes energy
  E_HF = sum f*eps - int n_in*v[n_in] + E_Hxc[n_in] + E_ion-ion
with an input density n_in(r;u) that depends on an atomic displacement u is
  F_HF = F_bare - int int (n_out - n_in) K dn_in/du .
F_bare : Hellmann-Feynman force from the output orbitals plus ion-ion force
v, K   : Hartree + xc potential and its density derivative (kernel)
n_out  : density of the occupied eigenstates in the potential made by n_in
n_sc   : self-consistent density
System : silicon, 2-atom cell, plane waves, GTH pseudopotential, LDA.
Internal units: hartree and bohr. Printed units: eV and angstrom.
"""
from collections import Counter
from types import SimpleNamespace
import numpy as np
from scipy import constants
from scipy.linalg import eigh, block_diag
from scipy.special import spherical_jn, gamma
from pyscf.pbc import gto as pbcgto
from pyscf.dft import libxc

HA = constants.physical_constants["Hartree energy in eV"][0]
A0 = constants.physical_constants["Bohr radius"][0] * 1e10
FORCE = HA / A0                        # hartree/bohr -> eV/angstrom

# ---------------- inputs ----------------
lattice_A, shift_A, width_A = 5.43, 0.02, 1.10
large_shift_A = 0.10                   # only to see what happens to the gap
misplaced_A = 0.10                     # atom error in the second test guess
ecut, ecut_high = 6.0, 9.0             # hartree
mesh, mesh_high = 2, 4
temperature = 300.0                    # K
grid = 21                              # odd: every G has its partner -G
tight, loose = 1e-9, 1e-4              # SCF residuals, electrons

a = lattice_A / A0
u0 = shift_A / A0
width = width_A / A0
lattice = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
volume = abs(np.linalg.det(lattice))
recip = 2 * np.pi * np.linalg.inv(lattice).T
site = a / 4 * np.ones(3)
direction = np.ones(3) / np.sqrt(3)

cell = pbcgto.M(a=lattice, unit="B", basis="gth-szv", pseudo="gth-pade",
                atom=[["Si", (0.0, 0.0, 0.0)],
                      ["Si", tuple(site + u0 * direction)]], verbose=0)
pp = cell._pseudo["Si"]
Z = float(sum(pp[0]))
r_loc = pp[1]
c_loc = list(pp[3]) + [0.0, 0.0]
assert len(pp[3]) <= 2 and len(pp[5:]) <= 2

# ---------------- grid and fields ----------------
idx = np.rint(np.fft.fftfreq(grid, 1 / grid)).astype(int)
M = np.stack(np.meshgrid(idx, idx, idx, indexing="ij"), -1).reshape(-1, 3)
G = M @ recip
G2 = (G ** 2).sum(1)
Ge = G @ direction
N = grid ** 3
dV = volume / N
coulomb = np.where(G2 > 1e-12, 4 * np.pi / np.maximum(G2, 1e-12), 0.0)


def to_real(f):
    return np.fft.ifftn(f.reshape(grid, grid, grid)).real.ravel() * N


def to_G(f):
    return np.fft.fftn(f.reshape(grid, grid, grid)).ravel() / N


def phase(u):
    return np.exp(-1j * (G @ (site + u * direction)))


atom_form = Z * np.exp(-G2 * width ** 2 / 4) / volume
x2 = G2 * r_loc ** 2
loc_form = (-Z * coulomb * np.exp(-x2 / 2)
            + (2 * np.pi) ** 1.5 * r_loc ** 3 * np.exp(-x2 / 2)
            * (c_loc[0] + c_loc[1] * (3 - x2)))
loc_form[G2 < 1e-12] += 2 * np.pi * Z * r_loc ** 2
loc_form = loc_form / volume


def atoms(u):
    """Sum of rigid atomic densities; the second atom sits at shift u."""
    return to_real(atom_form * (1 + phase(u)))


def d_atoms(u):
    return to_real(-1j * Ge * atom_form * phase(u))


def xc(n):
    e, v, f = libxc.eval_xc("lda,vwn", np.maximum(n, 1e-10),
                            spin=0, deriv=2)[:3]
    return np.ravel(e), np.ravel(v[0]), np.ravel(f[0])


def hartree(n):
    return to_real(coulomb * to_G(n))


def contract(n, rho, d):
    """Hartree and xc parts of int int rho K[n] d."""
    return np.array([dV * rho @ hartree(d), dV * rho @ (xc(n)[2] * d)])


# Ion-ion energy: eta is so large that the real-space sum is negligible.
eta = 1.4
e_idx = np.arange(-20, 21)
EG = np.stack(np.meshgrid(e_idx, e_idx, e_idx, indexing="ij"),
              -1).reshape(-1, 3) @ recip
EG = EG[(EG ** 2).sum(1) > 1e-12]
EG2 = (EG ** 2).sum(1)
EW = 2 * np.pi * Z ** 2 / volume * np.exp(-EG2 / (4 * eta ** 2)) / EG2


def ion_ion(u):
    arg = EG @ (site + u * direction)
    e = (EW @ (2 + 2 * np.cos(arg)) - 2 * Z ** 2 * eta / np.sqrt(np.pi)
         - np.pi * (2 * Z) ** 2 / (2 * volume * eta ** 2))
    return e, -EW @ (2 * np.sin(arg) * (EG @ direction))


# ---------------- plane-wave basis ----------------
def projectors(q):
    """Pseudopotential projectors of an atom at the origin, and couplings."""
    r = np.linspace(0, 6, 241)
    dr = r[1] - r[0]
    qn = np.sqrt((q ** 2).sum(1))
    unit = q / np.maximum(qn, 1e-12)[:, None]
    columns, blocks = [], []
    for l, (rl, count, h) in enumerate(pp[5:]):
        if count == 0:
            continue
        h = np.array(h, float).reshape(count, count)
        h = np.triu(h) + np.triu(h, 1).T
        radial = []
        for i in range(count):
            s = l + 2 * i + 1.5
            p = (np.sqrt(2) * r ** (l + 2 * i) * np.exp(-r ** 2 / (2 * rl ** 2))
                 / (rl ** s * np.sqrt(gamma(s))))
            assert abs((r ** 2 * p ** 2).sum() * dr - 1) < 1e-6
            radial.append(4 * np.pi * dr
                          * spherical_jn(l, np.outer(qn, r)) @ (r ** 2 * p))
        if l == 0:
            angular = [np.full(len(q), np.sqrt(1 / (4 * np.pi)))]
        else:
            angular = [np.sqrt(3 / (4 * np.pi)) * unit[:, m] for m in range(3)]
        for y in angular:
            columns += [y * f for f in radial]
            blocks.append(h)
    return np.array(columns).T / np.sqrt(volume), block_diag(*blocks)


def make_basis(m, cutoff):
    points = Counter()
    for i in range(m):
        for j in range(m):
            for k in range(m):
                points[min((i, j, k), (-i % m, -j % m, -k % m))] += 1
    basis = []
    for key, weight in points.items():
        q = G + np.array(key) / m @ recip
        kin = (q ** 2).sum(1) / 2
        sel = np.flatnonzero(kin <= cutoff)
        d = (M[sel][:, None] - M[sel][None]) % grid
        P, h = projectors(q[sel])
        basis.append(SimpleNamespace(
            weight=weight / m ** 3, sel=sel, kin=kin[sel], P=P, h=h,
            diff=(d[..., 0] * grid + d[..., 1]) * grid + d[..., 2]))
    return basis


def solve(basis, n_in, u):
    """One diagonalization: Harris-Foulkes energy, n_out and bare force."""
    ph = phase(u)
    exc, vxc, _ = xc(n_in)
    vh = hartree(n_in)
    vG = to_G(vh + vxc) + loc_form * (1 + ph)
    band, d_nonlocal, n_out = 0.0, 0.0, np.zeros(N)
    top, bottom, direct = -np.inf, np.inf, np.inf
    for k in basis:
        P2 = k.P * ph[k.sel][:, None]
        H = vG[k.diff] + k.P @ k.h @ k.P.T + P2 @ k.h @ P2.conj().T
        H[np.diag_indices(len(k.sel))] += k.kin
        eps, c = eigh(H, subset_by_index=[0, 4])
        c = c[:, :4]
        top, bottom = max(top, eps[3]), min(bottom, eps[4])
        direct = min(direct, eps[4] - eps[3])
        band += 2 * k.weight * eps[:4].sum()
        b = P2.conj().T @ c
        db = (-1j * Ge[k.sel][:, None] * P2).conj().T @ c
        d_nonlocal += 2 * k.weight * 2 * np.sum(b.conj() * (k.h @ db)).real
        wave = np.zeros((4, N), complex)
        wave[:, k.sel] = c.T
        wave = np.fft.ifftn(wave.reshape(4, grid, grid, grid),
                            axes=(1, 2, 3)) * N
        n_out += 2 * k.weight * (abs(wave) ** 2).sum(0).ravel() / volume
    e_ion, de_ion = ion_ion(u)
    energy = (band - dV * n_in @ (vh + vxc)
              + dV * n_in @ (vh / 2 + exc) + e_ion)
    d_local = dV * n_out @ to_real(-1j * Ge * loc_form * ph)
    rho = n_out - n_in
    return SimpleNamespace(n_in=n_in, rho=rho, energy=energy, n_out=n_out,
                           bare=-(d_local + d_nonlocal + de_ion),
                           size=dV * abs(rho).sum(), gap=bottom - top,
                           direct=direct)


def scf(basis, n_in, u, tol, linear_steps=0, beta=0.5):
    """Linear mixing at first, then Anderson mixing; returns all iterations."""
    runs = []
    for step in range(45):
        s = solve(basis, n_in, u)
        runs.append(s)
        if s.size < tol:
            return runs
        n_in = s.n_in + beta * s.rho
        if step >= linear_steps and len(runs) > 1:
            last = runs[-7:]
            dn = np.array([q.n_in - p.n_in for p, q in zip(last, last[1:])]).T
            dr = np.array([q.rho - p.rho for p, q in zip(last, last[1:])]).T
            coef = np.linalg.lstsq(dr, s.rho, rcond=1e-10)[0]
            n_in = n_in - (dn + beta * dr) @ coef
    raise AssertionError("self-consistency not reached")


h = 0.01                               # bohr, finite-difference step


def slope(f):
    """Four-point derivative of f(u) at u0; f may return an array."""
    return (8 * (f(u0 + h) - f(u0 - h)) - f(u0 + 2 * h) + f(u0 - 2 * h)) / (12 * h)


# ---------------- self-consistent reference ----------------
assert abs(ion_ion(u0)[0] - cell.energy_nuc()) < 1e-5
base = make_basis(mesh, ecut)
n_at, dn_at = atoms(u0), d_atoms(u0)
runs = scf(base, n_at, u0, tight, linear_steps=5)
start, final = runs[0], runs[-1]
n_sc, F_sc, E_sc = final.n_in, final.bare, final.energy
assert n_at.min() > 0, f"atomic density minimum {n_at.min():.3e}"
assert n_sc.min() > 0, f"converged density minimum {n_sc.min():.3e}"
assert final.gap > 0, f"gap over all k points {final.gap*HA:.4f} eV"
assert min(s.direct for s in runs) > 0, "filled and empty bands touch"
assert abs(dV * start.n_out.sum() - 2 * Z) < 1e-8

# ---------------- exact derivative, three cases ----------------
tol_force = 1e-6                       # hartree/bohr, finite-difference error
parts = -contract(n_at, start.rho, dn_at)
F_start = start.bare + parts.sum()
fd_follow = -slope(lambda u: solve(base, atoms(u), u).energy)
fd_fixed = -slope(lambda u: solve(base, n_at, u).energy)
assert abs(parts.sum()) > 100 * tol_force      # the test can tell them apart
assert abs(fd_follow - F_start) < tol_force
assert abs(fd_fixed - start.bare) < tol_force

mid = runs[2]
F_mid = mid.bare - contract(mid.n_in, mid.rho, dn_at).sum()
fd_mid = -slope(lambda u: solve(base, mid.n_in + atoms(u) - n_at, u).energy)
assert abs(fd_mid - F_mid) < tol_force


# ---------------- converged force and density response ----------------
def converged(u):
    """Converged density with the converged energy appended."""
    s = scf(base, n_sc + atoms(u) - n_at, u, tight)[-1]
    return np.append(s.n_in, s.energy)


response = slope(converged)
dn_sc, fd_sc = response[:-1], -response[-1]
assert abs(fd_sc - F_sc) < tol_force


def coulomb_norm(d):
    return np.sqrt(dV * d @ hartree(d))


missed = coulomb_norm(dn_at - dn_sc) / coulomb_norm(dn_sc)


# ---------------- leading-order error laws ----------------
def approach(guess):
    """Errors and their leading-order laws on the way from guess to n_sc."""
    rows = []
    for lam in (0.01, 0.005):
        delta = lam * (guess - n_sc)
        s = solve(base, n_sc + delta, u0)
        rows.append(SimpleNamespace(
            lam=lam, force=s.bare - F_sc,
            force_law=contract(s.n_in, s.rho, dn_sc).sum(),
            energy=s.energy - E_sc,
            energy_law=contract(s.n_in, s.rho, delta).sum() / 2))
    return rows


centred = approach(n_at)
misplaced = approach(atoms(u0 + misplaced_A / A0))
force_ratio = (abs(misplaced[0].force - misplaced[0].force_law)
               / abs(misplaced[1].force - misplaced[1].force_law))
energy_ratio = (abs(centred[0].energy - centred[0].energy_law)
                / abs(centred[1].energy - centred[1].energy_law))


# ---------------- what the example leaves out ----------------
def check_run(basis):
    s = scf(basis, n_sc, u0, loose)[-1]
    return s.bare - contract(s.n_in, s.rho, dn_at).sum(), s.gap


F_mesh, gap_mesh = check_run(make_basis(mesh_high, ecut))
F_cut, gap_cut = check_run(make_basis(mesh, ecut_high))
u_large = large_shift_A / A0
large = scf(base, n_sc + atoms(u_large) - n_at, u_large, loose)[-1]
kT = constants.k * temperature / constants.e
gap = final.gap * HA

# ---------------- output ----------------
print(f"lattice constant {lattice_A:.2f} A, atom shift {shift_A:.2f} A")
print(f"atomic Gaussian exp(-r^2/L^2): L = {width_A:.2f} A, {Z:.0f} electrons")
print(f"cutoff {ecut*HA:.1f} eV, k mesh {mesh}x{mesh}x{mesh}, grid {grid}^3")
print(f"plane waves at Gamma: {len(base[0].sel)}")
print(f"converged energy per cell: {E_sc*HA:.4f} eV")
print("-- superposed atoms, one diagonalization --")
print(f"residual int|n_out-n_in|: {start.size:.4f} electrons")
print(f"E_HF - E_sc: {(start.energy-E_sc)*HA*1e3:.2f} meV")
print(f"bare force:          {start.bare*FORCE:.5f} eV/A")
print(f"correction, Hartree: {parts[0]*FORCE:.5f} eV/A")
print(f"correction, xc:      {parts[1]*FORCE:.5f} eV/A")
print(f"corrected force:     {F_start*FORCE:.5f} eV/A")
print(f"-dE_HF/du, density follows: {fd_follow*FORCE:.5f} eV/A")
print(f"-dE_HF/du, density fixed:   {fd_fixed*FORCE:.5f} eV/A")
print(f"converged force:     {F_sc*FORCE:.5f} eV/A")
print(f"-dE_sc/du:           {fd_sc*FORCE:.5f} eV/A")
print("-- SCF iterations: residual (electrons), E_HF-E_sc (meV),")
print("   bare and corrected force errors (meV/A) --")
for i, s in enumerate(runs[:6]):
    corrected = s.bare - contract(s.n_in, s.rho, dn_at).sum()
    print(f"{i+1}: {s.size:.5f} {(s.energy-E_sc)*HA*1e3:10.4f}"
          f" {(s.bare-F_sc)*FORCE*1e3:10.3f}"
          f" {(corrected-F_sc)*FORCE*1e3:10.3f}")
print(f"iterations to residual {tight:.0e} electrons: {len(runs)}")
print(f"iteration 3 corrected force: {F_mid*FORCE:.5f} eV/A")
print(f"iteration 3 -dE_HF/du:       {fd_mid*FORCE:.5f} eV/A")
print(f"missed response / full response (Coulomb norm): {missed:.3f}")
print("-- n_in = n_sc + lam*(guess - n_sc) --")
for name, rows in (("atoms in place", centred),
                   (f"one atom misplaced by {misplaced_A:.2f} A", misplaced)):
    print(f"guess: {name}")
    for x in rows:
        print(f"lam {x.lam:.3f}: bare force error {x.force*FORCE*1e3:.5f},"
              f" law {x.force_law*FORCE*1e3:.5f} meV/A")
        print(f"           energy error {x.energy*HA*1e3:.6f},"
              f" law {x.energy_law*HA*1e3:.6f} meV")
print(f"halving lam, force remainder (misplaced) falls by {force_ratio:.2f}")
print(f"halving lam, energy remainder (in place) falls by {energy_ratio:.2f}")
print("-- left out of the example --")
print(f"force change, k mesh {mesh_high}x{mesh_high}x{mesh_high}:"
      f" {(F_mesh-F_sc)*FORCE*1e3:.1f} meV/A")
print(f"force change, cutoff {ecut_high*HA:.1f} eV:"
      f" {(F_cut-F_sc)*FORCE*1e3:.1f} meV/A")
print(f"LDA gap over the k mesh: {gap:.3f} eV")
print(f"same, denser mesh: {gap_mesh*HA:.3f} eV,"
      f" higher cutoff: {gap_cut*HA:.3f} eV")
print(f"exp(-gap/2kT) at {temperature:.0f} K: {np.exp(-gap/(2*kT)):.1e}")
print(f"atom shift {large_shift_A:.2f} A: gap over the k mesh"
      f" {large.gap*HA:.3f} eV,")
print(f"   smallest gap at one k point {large.direct*HA:.3f} eV")

assert abs(centred[1].force - centred[1].force_law) < 0.01 * abs(centred[1].force)
assert force_ratio > 2.8               # faster than linear: second order
assert abs(centred[1].energy - centred[1].energy_law) < 0.1 * abs(centred[1].energy)
assert energy_ratio > 5.6              # faster than quadratic: third order
print("all tests passed")
```

Output:

```
lattice constant 5.43 A, atom shift 0.02 A
atomic Gaussian exp(-r^2/L^2): L = 1.10 A, 4 electrons
cutoff 163.3 eV, k mesh 2x2x2, grid 21^3
plane waves at Gamma: 181
converged energy per cell: -212.3162 eV
-- superposed atoms, one diagonalization --
residual int|n_out-n_in|: 2.1302 electrons
E_HF - E_sc: -381.17 meV
bare force:          -0.36689 eV/A
correction, Hartree: 0.05560 eV/A
correction, xc:      -0.02421 eV/A
corrected force:     -0.33550 eV/A
-dE_HF/du, density follows: -0.33550 eV/A
-dE_HF/du, density fixed:   -0.36689 eV/A
converged force:     -0.34261 eV/A
-dE_sc/du:           -0.34261 eV/A
-- SCF iterations: residual (electrons), E_HF-E_sc (meV),
   bare and corrected force errors (meV/A) --
1: 2.13018  -381.1727    -24.275      7.112
2: 0.98972   -48.7693     -6.025      1.515
3: 0.46205     0.2569     -1.802      0.182
4: 0.21835     2.7022     -0.680     -0.081
5: 0.10454     1.1855     -0.304     -0.100
6: 0.05056     0.3900     -0.148     -0.073
iterations to residual 1e-09 electrons: 13
iteration 3 corrected force: -0.34243 eV/A
iteration 3 -dE_HF/du:       -0.34243 eV/A
missed response / full response (Coulomb norm): 0.509
-- n_in = n_sc + lam*(guess - n_sc) --
guess: atoms in place
lam 0.010: bare force error -0.22411, law -0.22389 meV/A
           energy error 0.019897, law 0.018543 meV
lam 0.005: bare force error -0.11216, law -0.11209 meV/A
           energy error 0.005323, law 0.005143 meV
guess: one atom misplaced by 0.10 A
lam 0.010: bare force error -25.58595, law -25.57406 meV/A
           energy error 0.005690, law 0.004347 meV
lam 0.005: bare force error -12.79629, law -12.79326 meV/A
           energy error 0.001768, law 0.001590 meV
halving lam, force remainder (misplaced) falls by 3.92
halving lam, energy remainder (in place) falls by 7.54
-- left out of the example --
force change, k mesh 4x4x4: 68.3 meV/A
force change, cutoff 244.9 eV: 11.6 meV/A
LDA gap over the k mesh: 0.370 eV
same, denser mesh: 0.538 eV, higher cutoff: 0.312 eV
exp(-gap/2kT) at 300 K: 7.8e-04
atom shift 0.10 A: gap over the k mesh -0.212 eV,
   smallest gap at one k point 1.529 eV
all tests passed
```
